# Why $\sqrt{\sin\theta}\,e^{i\phi/2}$ heads no $l=\tfrac12$ doublet

With $\hbar=1$, $s=\sin\theta$ and $x=\cos\theta$, the orbital operators are $L_z=-i\partial_\phi$ and $L_\pm=e^{\pm i\phi}(\pm\partial_\theta+i\cot\theta\,\partial_\phi)$. Since $i\partial_\phi e^{im\phi}=-m\,e^{im\phi}$,

$$L_\pm\big(u\,e^{im\phi}\big)=\big(\pm u'-m\cot\theta\,u\big)e^{i(m\pm1)\phi},\tag{1}$$

with $u'=du/d\theta$. Take $s\,e^{i\phi}$, where $m=1$. Raising gives $x-x=0$. Lowering gives $-x-x=-2x$ at $m=0$, then $-(-2x)'=-2s$ at $m=-1$, then $2x-2x=0$. The chain has three members, and its last member $-2s\,e^{-i\phi}$ is proportional to the complex conjugate of the first. One might expect the same of $f=s^{1/2}e^{i\phi/2}$, with two members. It fails, even when functions that change sign under $\phi\to\phi+2\pi$ are admitted, as they are throughout.

## What the algebra gives

All operators act as differential operators on $0<\theta<\pi$, and $L^2$ acts on $u\,e^{im\phi}$ as $-u''-\cot\theta\,u'+m^2u/s^2$. Apply (1) twice, with $v=-u'-m\cot\theta\,u$ at $m-1$, $(\cot\theta)'=-1/s^2$ and $\cot^2\theta=1/s^2-1$:

$$v'-(m-1)\cot\theta\,v=-u''-\cot\theta\,u'+\Big[\frac{m}{s^2}+m(m-1)\Big(\frac1{s^2}-1\Big)\Big]u.$$

The bracket is $m^2/s^2-m(m-1)$. Exchanging $L_+$ and $L_-$ and sending $m\to-m$ reverses the overall sign of (1), which cancels in a product of two operators. Hence, on functions of given $m$,

$$L_+L_-=L^2-m(m-1),\qquad L_-L_+=L^2-m(m+1).\tag{2}$$

Evaluate $L_-L_+L_-$ on such a function in two ways: as $L_-[L^2-m(m-1)]$ and, by the second identity at $m-1$, as $[L^2-(m-1)m]L_-$. Thus $L_-L^2=L^2L_-$, and lowering preserves an eigenvalue of $L^2$.

## The counter-example

For $f$, $u'=\tfrac12xs^{-1/2}=\tfrac12\cot\theta\,u$, so $L_+f=0$, and (2) gives $L^2f=\tfrac12\cdot\tfrac32f=\tfrac34f$. Write $\psi_k=L_-^kf$.

At $m=\tfrac12$, (1) gives $-\tfrac12xs^{-1/2}-\tfrac12xs^{-1/2}$, so $\psi_1=-xs^{-1/2}e^{-i\phi/2}$.

At $m=-\tfrac12$, $u=-xs^{-1/2}$ has $-u'=-s^{1/2}-\tfrac12x^2s^{-3/2}$ and $+\tfrac12\cot\theta\,u=-\tfrac12x^2s^{-3/2}$. The sum is $-(s^2+x^2)s^{-3/2}$, so $\psi_2=-s^{-3/2}e^{-3i\phi/2}$. In a doublet this function would vanish, and it vanishes nowhere.

At $m=-\tfrac32$, $-u'=-\tfrac32xs^{-5/2}$ and $+\tfrac32\cot\theta\,u=-\tfrac32xs^{-5/2}$, so $\psi_3=-3xs^{-5/2}e^{-5i\phi/2}$.

At $\theta=\pi/3$, $\phi=0$, where $x=0.5$ and $s=0.866025$:

- $\psi_0=s^{1/2}=0.930605$
- $\psi_1=-0.5/0.930605=-0.537285$
- $\psi_2=-1/(0.866025\times0.930605)=-1.24081$
- $\psi_3=3\times0.5\times\psi_2/0.866025=-2.14914$

The conjugate $\bar f=s^{1/2}e^{-i\phi/2}$ is annihilated by $L_-$, since $-u'+\tfrac12\cot\theta\,u=0$. It is not the lowered function, because $\psi_1/\bar f=-\cot\theta$ is $-0.577350$ at $\pi/3$ and $-1$ at $\pi/4$. With $\langle a|b\rangle=\int a^*b\,s\,d\theta\,d\phi$ over $0\le\phi<2\pi$, the two are orthogonal: $\langle\bar f|\psi_1\rangle=-2\pi\int_0^\pi x\,s\,d\theta=0$.

## Where the standard termination argument breaks

At $m=-\tfrac12$ the first identity (2) gives $L_+L_-\psi_1=(\tfrac34-\tfrac34)\psi_1=0$. This says $L_+\psi_2=0$, which holds, since $u=-s^{-3/2}$ has $u'+\tfrac32\cot\theta\,u=0$. Concluding $\psi_2=0$ needs $\|L_-\psi_1\|^2=\langle\psi_1|L_+L_-\psi_1\rangle$, that is, adjointness of $L_+$ and $L_-$.

Let $a=u\,e^{im\phi}$, $b=v\,e^{i(m-1)\phi}$, and integrate over $\epsilon<\theta<\pi-\epsilon$. The $\phi$ integrals give $2\pi$, and $s\cot\theta=x=s'$:

$$\langle L_-a|b\rangle-\langle a|L_+b\rangle=2\pi\!\int\!\big[-u^{*\prime}vs-m\,u^*vx-u^*v's+(m-1)u^*vx\big]d\theta=-2\pi\!\int\!(u^*vs)'\,d\theta .$$

Put $a=\psi_k$, $b=\psi_{k+1}$, and let $N_k(\epsilon)$ be the squared norm of $\psi_k$ on this range. For a chain with $L^2=l(l+1)$ and $m=l-k$, (2) gives

$$N_{k+1}=\big[l(l+1)-m(m-1)\big]N_k+B_{k+1},\qquad B_{k+1}=-2\pi\big[u_ku_{k+1}s\big]_\epsilon^{\pi-\epsilon}.\tag{3}$$

**First step.** The factor is $\tfrac34+\tfrac14=1$ and $u_0u_1s=-xs$. This is $+\tfrac12\sin2\epsilon$ at the upper end and $-\tfrac12\sin2\epsilon$ at the lower, so $B_1=-2\pi\sin2\epsilon\to0$. Accordingly $N_0(0)=2\pi\int_0^\pi s^2d\theta=\pi^2$ and $N_1(0)=2\pi\int_0^\pi x^2d\theta=\pi^2=9.8696$. The norms show no fault at this step.

**Second step.** The factor is zero and $u_1u_2s=\cot\theta$, so $B_2=-2\pi(-\cot\epsilon-\cot\epsilon)=4\pi\cot\epsilon$. Direct integration agrees: $N_2=2\pi\int s^{-2}d\theta=2\pi[-\cot\theta]=4\pi\cot\epsilon$. The whole norm is the boundary term that adjointness would discard. Likewise $N_3=18\pi\int x^2s^{-4}d\theta=18\pi[-\tfrac13\cot^3\theta]=12\pi\cot^3\epsilon$.

| $\epsilon$ (rad) | $B_1$ | $N_2=B_2$ | $N_3$ |
|---|---|---|---|
| 0.1 | $-1.2483$ | 125.245 | $3.732\times10^{4}$ |
| 0.01 | $-0.12566$ | 1256.60 | $3.770\times10^{7}$ |
| 0.001 | $-0.012566$ | 12566.4 | $3.770\times10^{10}$ |

The entries are these closed forms, whose small-$\epsilon$ limits are $-4\pi\epsilon$, $4\pi/\epsilon$ and $12\pi/\epsilon^3$. Non-termination is therefore a pointwise statement. As a sequence of states the chain cannot be continued past $\psi_1$: $\psi_2$ is not square integrable, so $\psi_1$ lies outside the Hilbert-space domain of $L_-$.

## General statement and proof

Let $2l$ be a non-negative integer. Call a multiplet a $(2l+1)$-dimensional space of functions, smooth on $0<\theta<\pi$, that is closed under $L_\pm$ and $L_z$ and on which $L_z$ has the eigenvalues $l,l-1,\dots,-l$.

**Theorem.** A multiplet exists if and only if $l$ is an integer. For half-integer $l$, the functions $\psi_k=L_-^k(s^le^{il\phi})$ are nonzero for all $k$, and square integrable only for $m=l-k\ge-\tfrac12$.

**The top state is unique.** A multiplet contains $\psi$ with $L_z\psi=l\psi$, so $\psi=u(\theta)e^{il\phi}$. The function $L_+\psi$ has $m=l+1$, which is absent from the space, so it vanishes: $u'=l\cot\theta\,u$. Then $(us^{-l})'=s^{-l}(u'-l\cot\theta\,u)=0$, and $\psi\propto s^le^{il\phi}$. Similarly $\psi_{2l+1}$ has $m=-l-1$ and must vanish.

**The chain in closed form.** Since $(s^mu)'=s^m(u'+m\cot\theta\,u)$ and $-d/d\theta=s\,d/dx$, (1) sends $u_m$ to $u_{m-1}=s^{1-m}\frac{d}{dx}(s^mu_m)$. Multiplying by $s^{m-1}$ gives $s^{m-1}u_{m-1}=\frac{d}{dx}(s^mu_m)$, so each lowering differentiates $s^mu_m$ once. Starting from $s^l\cdot s^l=(1-x^2)^l$,

$$\psi_k=s^{k-l}\,\frac{d^k}{dx^k}(1-x^2)^l\;e^{i(l-k)\phi}.\tag{4}$$

Write the derivative as $P_k(x)(1-x^2)^{l-k}$, so that $\psi_k=P_ks^{l-k}e^{i(l-k)\phi}$. One more derivative gives $[(1-x^2)P_k'-2(l-k)xP_k](1-x^2)^{l-k-1}$, with the prime now meaning $d/dx$. Hence, with $P_0=1$,

$$P_{k+1}=(1-x^2)P_k'-2(l-k)xP_k,\qquad P_k(1)=(-2)^k\,l(l-1)\cdots(l-k+1).\tag{5}$$

The $P_k$ are polynomials, and the second relation follows by setting $x=1$ in the first.

**Integer $l$.** Now $(1-x^2)^l$ is a polynomial of degree $2l$, so by (4) $\psi_k\ne0$ for $k\le2l$ and $\psi_{2l+1}=0$. By (2), $L_+\psi_{k+1}\propto\psi_k$, so these $2l+1$ functions form a multiplet. They are bounded: $P_ks^{l-k}$ is bounded for $k\le l$, and $s^{k-l}$ times a polynomial is bounded for $k\ge l$. The factor $s$ in (3) then sends every boundary term to zero.

**Half-integer $l$.** No factor $l-j$ in (5) vanishes, so $P_k(1)\neq0$, every $\psi_k$ is nonzero, and in particular $\psi_{2l+1}\ne0$. No multiplet exists. For $l=\tfrac12$, (5) gives $P_1,\dots,P_5=-x,\,-1,\,-3x,\,-12x^2-3,\,-60x^3-45x$, with values $-1,-1,-3,-15,-105$ at $x=1$. Because $(1-x^2)^l$ is even, $P_k(-1)=(-1)^kP_k(1)$ and both poles contribute equally to the norm. Near $\theta=0$ the integrand $|\psi_k|^2s$ behaves as $P_k(1)^2\theta^{2m+1}$, which is integrable only if $m>-1$, meaning $m\ge-\tfrac12$. This completes the proof.

In (3), $u_ku_{k+1}s=P_kP_{k+1}s^{2m}$ vanishes at the poles for $m\ge\tfrac12$. The usual norm ratios therefore survive down to the member with $m=-\tfrac12$. For $l=\tfrac32$ they are $\tfrac{15}4-\tfrac34=3$ and $\tfrac{15}4+\tfrac14=4$, and the member with $m=-\tfrac32$, where $P_3(1)=-8\cdot\tfrac32\cdot\tfrac12\cdot(-\tfrac12)=3$, already has infinite norm. Among half-integer $l$, only $l=\tfrac12$ has finite norm for all the expected members.

## $L^2$ is not symmetric on $\bar f$ and the lowered $l=\tfrac32$ function

For $l=\tfrac32$, (5) gives $P_1=-3x$ and $P_2=-3(1-x^2)+3x^2=3\cos2\theta$. The function $b=3\cos2\theta\,s^{-1/2}e^{-i\phi/2}$ has $L^2=\tfrac{15}4$, while $\bar f$ has $L^2=\tfrac34$, because $L^2$ depends on $m$ only through $m^2$. Different eigenvalues of a symmetric operator force orthogonality, yet

$$\langle\bar f|b\rangle=6\pi\int_{-1}^1(2x^2-1)\,dx=6\pi\big(\tfrac43-2\big)=-4\pi=-12.5664 .$$

With $\|b\|^2=18\pi\int_0^\pi\cos^22\theta\,d\theta=9\pi^2=88.8264$, the normalised overlap is $-12.5664/\sqrt{9.8696\times88.8264}=-0.4244$.

A boundary term again accounts for this. Writing $L^2u=-(su')'/s+m^2u/s^2$, for real $u,v$ at equal $m$ the $m^2$ terms cancel and

$$\langle a|L^2b\rangle-\langle L^2a|b\rangle=-2\pi\!\int\!\big[u(sv')'-v(su')'\big]d\theta=-2\pi\big[s(uv'-u'v)\big]_0^\pi .$$

Set $u=s^{-1/2}w_1$, $v=s^{-1/2}w_2$. The terms from differentiating $s^{-1/2}$ cancel in the difference, leaving $w_1w_2'-w_1'w_2$. For $w_1=\sin\theta$ and $w_2=3\cos2\theta$ this is $-3$ at $0$ and $+3$ at $\pi$, giving $-12\pi=-37.699$, equal to $(\tfrac{15}4-\tfrac34)(-12.5664)$. The function $w_1$ vanishes at the poles, while $w_2$ has vanishing slope there. The two obey different boundary conditions, and $L^2$ is not symmetric on any domain containing both. The clash comes from including $\bar f$, which is not a member of any chain $L_-^k(s^le^{il\phi})$, since its $L^2=\tfrac34$ and $m=-\tfrac12$ leave only $\psi_1$ of $l=\tfrac12$ as a candidate and $\psi_1/\bar f$ is not constant: the lowered function $\psi_1$ of $l=\tfrac12$ has $w=-\cos\theta$, with vanishing slope at the poles like $w_2$, and $\langle\psi_1|b\rangle=-6\pi\int_0^\pi\cos\theta\cos2\theta\,d\theta=0$.

The theorem concerns scalar functions of $\theta,\phi$ and the operators (1). It does not restrict spin, where the generators act on the components of a spinor and not on the angles.

Numerical values quoted here were computed with a short program.
